# Why oxygen switching paths in HfO2 give different polarization changes: a numerical check

```python
"""
Result under test: two insulating switching paths of polar HfO2 that end in the
same crystal have polarization changes differing by whole quanta 2e/(ab), one
quantum for each column of polar oxygens that crosses the Hf planes.

Symbols: a, b, c = cell edges (c is the polar axis z); p = dipole per cell in
units of e*c, defined modulo 2 for spin-paired electrons; P = p*e/(ab).
'inside' = polar O stays between its Hf planes; 'across' = it passes through one.
Model: O p and Hf d orbitals, O core +4 with six p electrons, Hf core +4.
Lattice, coordinates and energies are rough HfO2-like values.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

CELL = np.array([5.23, 5.01, 5.04])           # angstrom
E_D = 6.0                                     # Hf d level above O p level, eV
PD_SIGMA, PD_PI = -2.0, 0.9                   # eV at 2.1 angstrom
PP_SIGMA, PP_PI = 0.5, -0.1                   # eV at 2.6 angstrom
DECAY, CUTOFF = 0.45, 4.6                     # angstrom
N_OCC, N_ORB, STEPS = 24, 44, 20
IMAGES = np.array(list(itertools.product(range(-2, 3), repeat=3)))
K_COARSE = [(0.25, 0.25), (0.25, 0.75)]       # time reversal supplies the rest
K_FINE = [(x, y) for x in (0.125, 0.375) for y in (0.125, 0.375, 0.625, 0.875)]

# d orbitals as normalized symmetric traceless tensors
D_TENSORS = np.zeros((5, 3, 3))
for q, (i, j) in enumerate([(0, 1), (1, 2), (0, 2)]):
    D_TENSORS[q, i, j] = D_TENSORS[q, j, i] = 1 / np.sqrt(2)
D_TENSORS[3] = np.diag([1, -1, 0]) / np.sqrt(2)
D_TENSORS[4] = np.diag([-1, -1, 2]) / np.sqrt(6)


def orbit(x, y, z):
    """The four equivalent positions of space group Pca2_1."""
    return np.array([(x, y, z), (-x, -y, z + 0.5),
                     (x + 0.5, -y, z), (0.5 - x, y, z + 0.5)]) % 1.0


# atoms 0-3 polar O, 4-7 spacer O, 8-11 Hf (fractional coordinates)
START = np.vstack([orbit(0.14, 0.07, 0.14), orbit(0.73, 0.46, 0.75),
                   orbit(0.97, 0.73, 0.0)])
MIRROR = np.array([1, 1, -1])


def displacement(crossing):
    """Moves to the z-mirrored crystal; 'crossing' lists polar O that cross."""
    move = np.zeros((12, 3))
    for atom in range(12):
        group, member = divmod(atom, 4)
        own_site = group == 2 or atom in crossing
        source = atom if own_site else 4 * group + 3 - member
        delta = START[source] * MIRROR - START[atom]
        move[atom] = delta - np.round(delta)
    return move


def layer_hamiltonian(frac, kperp, pd_scale=1.0):
    """Couplings from cell 0 to cells -2..2 along z at fixed lateral k."""
    oxygen, hafnium = frac[:8], frac[8:]
    phase = np.exp(2j * np.pi * (IMAGES[:, :2] @ np.array(kperp)))
    phase = phase[:, None, None, None, None]

    def bonds(first, second):
        d = (second[None, None] + IMAGES[:, None, None]
             - first[None, :, None]) * CELL
        r = np.linalg.norm(d, axis=-1)
        valid = (r > 1e-6) & (r < CUTOFF)
        return d / np.where(r > 1e-6, r, 1.0)[..., None], r, valid

    n, r, valid = bonds(oxygen, hafnium)
    nq = np.einsum('...i,qij->...qj', n, D_TENSORS)
    nqn = np.einsum('...qj,...j->...q', nq, n)
    sigma = n[..., :, None] * nqn[..., None, :]
    pd = (np.sqrt(1.5) * PD_SIGMA * sigma
          + np.sqrt(2) * PD_PI * (np.swapaxes(nq, -1, -2) - sigma))
    pd = pd * (pd_scale * valid * np.exp(-(r - 2.1) / DECAY))[..., None, None]
    pd = (pd * phase).reshape(25, 5, 8, 4, 3, 5).sum(0)
    pd = pd.transpose(0, 1, 3, 2, 4).reshape(5, 24, 20)

    n, r, valid = bonds(oxygen, oxygen)
    pp = (PP_PI * np.eye(3)
          + (PP_SIGMA - PP_PI) * n[..., :, None] * n[..., None, :])
    pp = pp * (valid * np.exp(-(r - 2.6) / DECAY))[..., None, None]
    pp = (pp * phase).reshape(25, 5, 8, 8, 3, 3).sum(0)
    pp = pp.transpose(0, 1, 3, 2, 4).reshape(5, 24, 24)

    h = np.zeros((5, N_ORB, N_ORB), complex)
    h[:, :24, :24] = pp
    h[:, :24, 24:] = pd
    h[:, 24:, :24] = pd[::-1].conj().transpose(0, 2, 1)
    h[2, 24:, 24:] += E_D * np.eye(20)
    return h


def orbital_heights(frac):
    return np.concatenate([np.repeat(frac[:8, 2], 3), np.repeat(frac[8:, 2], 5)])


def berry_dipole(frac, kperp, nk=12, pd_scale=1.0):
    """Dipole p modulo 2 from the Berry phase, with band edges."""
    h = layer_hamiltonian(frac, kperp, pd_scale)
    kz = np.arange(nk) / nk
    hk = np.einsum('km,mij->kij',
                   np.exp(2j * np.pi * np.outer(kz, np.arange(-2, 3))), h)
    energy, vectors = np.linalg.eigh(hk)
    filled = vectors[:, :, :N_OCC]
    twist = np.exp(-2j * np.pi * orbital_heights(frac) / nk)
    following = np.roll(filled, -1, axis=0) * twist[None, :, None]
    overlap = filled.conj().transpose(0, 2, 1) @ following
    centres = -np.angle(np.linalg.det(overlap)).sum() / (2 * np.pi)
    p = 4 * frac[:, 2].sum() - 2 * centres
    return p, energy[:, N_OCC - 1].max(), energy[:, N_OCC].min()


def wrap(value):
    return value - 2 * np.round(value / 2)


def follow(move, pd_scale=1.0, detour=None):
    """Continuous change of p for each lateral k, and smallest gap."""
    history = np.zeros((STEPS + 1, len(K_COARSE)))
    previous, gap, largest = None, np.inf, 0.0
    for step in range(STEPS + 1):
        s = step / STEPS
        frac = START + s * move
        if detour is not None:
            frac = frac + np.sin(np.pi * s) * detour
        data = np.array([berry_dipole(frac, k, pd_scale=pd_scale)
                         for k in K_COARSE])
        gap = min(gap, data[:, 2].min() - data[:, 1].max())
        if step:
            change = wrap(data[:, 0] - previous)
            largest = max(largest, abs(change).max())
            history[step] = history[step - 1] + change
        previous = data[:, 0]
    assert largest < 0.6, "path steps too coarse to follow the branch"
    assert gap > 0.5, "path is not safely insulating"
    return history, gap


def refined_change(move, estimate, kpoints, nk):
    """Endpoint Berry phases on a finer mesh, on the branch already followed."""
    values = []
    for k in kpoints:
        raw = (berry_dipole(START + move, k, nk)[0]
               - berry_dipole(START, k, nk)[0])
        values.append(estimate + wrap(raw - estimate))
    return np.mean(values)


def slab_dipole(frac, kperp, layers):
    """Dipole of an open slab from its filled states; no Berry phase."""
    h = layer_hamiltonian(frac, kperp)
    big = np.zeros((layers * N_ORB, layers * N_ORB), complex)
    for i in range(layers):
        for j in range(max(0, i - 2), min(layers, i + 3)):
            big[i*N_ORB:(i+1)*N_ORB, j*N_ORB:(j+1)*N_ORB] = h[j - i + 2]
    states = np.linalg.eigh(big)[1][:, :N_OCC * layers]
    heights = np.concatenate([orbital_heights(frac) + i for i in range(layers)])
    ions = sum(4 * (frac[:, 2] + i).sum() for i in range(layers))
    return ions - 2 * (heights @ (abs(states) ** 2).sum(axis=1))


def slab_change(move):
    """Change of dipole per added cell, so that surface parts cancel."""
    result = []
    for k in K_COARSE:
        slope = [slab_dipole(f, k, 7) - slab_dipole(f, k, 6)
                 for f in (START, START + move)]
        result.append(slope[1] - slope[0])
    return np.mean(result)


def same_crystal(first, second):
    """True if atoms of each species coincide one to one modulo the lattice."""
    for group in (slice(0, 8), slice(8, 12)):
        d = first[group][:, None] - second[group][None]
        match = np.linalg.norm(d - np.round(d), axis=-1) < 1e-9
        if not (np.all(match.sum(0) == 1) and np.all(match.sum(1) == 1)):
            return False
    return True


moves = {'inside': displacement([]), 'across': displacement([0, 1, 2, 3]),
         'mixed': displacement([0, 3])}
for move in moves.values():
    assert same_crystal(START + move, START + moves['inside'])
# a lone oxygen taking the other route would doubly occupy a site
assert not same_crystal(START + displacement([0]), START + moves['inside'])

history, gaps, change = {}, {}, {}
for name, move in moves.items():
    history[name], gaps[name] = follow(move)
    change[name] = history[name][-1].mean()
formal = {name: -2 * m[:8, 2].sum() + 4 * m[8:, 2].sum()
          for name, m in moves.items()}

# followed Berry phases against the count made with oxidation numbers
difference = change['across'] - change['inside']
mixed_difference = change['mixed'] - change['inside']
assert abs(difference - (formal['across'] - formal['inside'])) < 1e-7
assert abs(mixed_difference - (formal['mixed'] - formal['inside'])) < 1e-7
assert change['inside'] < 0 < change['across']

# mirror symmetry: the polarization of the start is minus half of each change
for index, k in enumerate(K_COARSE):
    p_start = berry_dipole(START, k)[0]
    for name in ('inside', 'across'):
        assert abs(wrap(p_start + history[name][-1, index] / 2)) < 1e-7

# a deformed insulating path of the same kind gives the same change
detour = 0.02 * np.random.default_rng(4).uniform(-1, 1, (12, 3))
deformed = follow(moves['across'], detour=detour)[0][-1].mean()
assert abs(deformed - change['across']) < 1e-7

# covalency changes each value but not the difference
weak = {name: follow(moves[name], pd_scale=0.5)[0][-1].mean()
        for name in ('inside', 'across')}
assert abs(weak['across'] - weak['inside'] - difference) < 1e-7
assert abs(weak['inside'] - change['inside']) > 1e-3

# extrapolating the first path step (1/20 of the path) does not preserve the integer
linear = {name: STEPS * history[name][1].mean() for name in ('inside', 'across')}
linear_difference = linear['across'] - linear['inside']
assert abs(linear_difference - difference) > 0.05

# open slabs, which need no choice of branch, against Berry phases
slab, dense = {}, {}
for name in ('inside', 'across'):
    slab[name] = slab_change(moves[name])
    dense[name] = refined_change(moves[name], change[name], K_COARSE, 48)
    assert abs(slab[name] - dense[name]) < 0.005
fine_mesh = refined_change(moves['inside'], change['inside'], K_FINE, 24)
assert abs(fine_mesh - change['inside']) < 0.05

# engineering units and neglected effects
a, b, c = CELL
unit = const.e / (a * b * 1e-20) * 100        # e/(ab) in uC/cm2
field = 2e8                                   # V/m, equal to 2 MV/cm
work = {name: abs(change[name]) * c * 1e-10 * field
        for name in ('inside', 'across')}     # eV per cell
eps_r, mass, temperature, strain = 25.0, 0.2, 300.0, 0.01
dielectric = const.epsilon_0 * (eps_r - 1) * field * 100
gap_min = min(gaps['inside'], gaps['across'])
zener = (np.pi * np.sqrt(mass * const.m_e) * (gap_min * const.e) ** 1.5
         / (2 * np.sqrt(2) * const.hbar * const.e * field))
thermal = gap_min * const.e / (2 * const.k * temperature) / np.log(10)
strain_shift = 2 * unit * (1 - 1 / (1 + strain) ** 2)
texture = quad(lambda t: np.cos(t) * np.sin(t), 0, np.pi / 2)[0]
oxygen_density = 2 / (a * b * 1e-16)

print(f"rough cell a, b, c: {a:.2f}, {b:.2f}, {c:.2f} angstrom")
print("rough polar O, start (x, y, z): %.2f, %.2f, %.2f" % tuple(START[0]))
print("rough spacer O, start (x, y, z): %.2f, %.2f, %.2f" % tuple(START[4]))
print("rough Hf, start (x, y, z): %.2f, %.2f, %.2f" % tuple(START[8]))
print(f"d-p level spacing: {E_D:.1f} eV")
print(f"pd sigma, pi hopping at 2.1 angstrom: {PD_SIGMA:.1f}, {PD_PI:.1f} eV")
print(f"pp sigma, pi hopping at 2.6 angstrom: {PP_SIGMA:.1f}, {PP_PI:.1f} eV")
print(f"hopping decay length, cutoff: {DECAY:.2f}, {CUTOFF:.1f} angstrom")
print(f"e/(ab): {unit:.2f} uC/cm2")
print(f"spin-paired quantum 2e/(ab): {2*unit:.2f} uC/cm2")
for name in ('inside', 'across'):
    dz = moves[name][0, 2]
    print(f"{name}: polar O travel along z: {dz:+.2f} c = {dz*c:+.3f} angstrom")
    print(f"{name}: change from formal charges: {formal[name]:+.4f} e c per cell")
    print(f"{name}: change from Berry phase: {change[name]:+.4f} e c per cell")
    print(f"{name}: change from open slabs: {slab[name]:+.4f} e c per cell")
    print(f"{name}: Berry phase, 48 kz points: {dense[name]:+.4f} e c per cell")
    print(f"{name}: polarization change: {change[name]*unit:+.2f} uC/cm2")
    print(f"{name}: polarization of start: {-change[name]*unit/2:+.2f} uC/cm2")
    marks = ", ".join(f"{history[name][i].mean():+.3f}" for i in (5, 10, 15))
    print(f"{name}: p change at 1/4, 1/2, 3/4 of path: {marks} e c")
    print(f"{name}: smallest sampled gap: {gaps[name]:.2f} eV")
    print(f"{name}: change with half pd hopping: {weak[name]:+.4f} e c per cell")
    print(f"{name}: first-step extrapolation: {linear[name]:+.4f} e c per cell")
    print(f"{name}: field energy gained at 2 MV/cm: {work[name]:.3f} eV per cell")
print(f"across minus inside: {difference:.6f} e c = {difference*unit:.2f} uC/cm2")
print(f"across minus inside, in quanta: {difference/2:.6f}")
print(f"one column across, minus inside, in quanta: {mixed_difference/2:.6f}")
print(f"first-step extrapolation difference, in quanta: {linear_difference/2:.4f}")
print(f"inside change on 4x4 lateral k mesh: {fine_mesh:+.4f} e c per cell")
print(f"oxygen carried per inside-across cycle: {oxygen_density:.3e} per cm2")
print(f"rough permittivity, tunnelling mass: {eps_r:.0f}, {mass:.1f} m_e")
print(f"neglected dielectric polarization at 2 MV/cm: {dielectric:.2f} uC/cm2")
print(f"neglected Zener tunnelling: exponent -{zener:.0f}")
print(f"neglected thermal carriers at 300 K: factor 10^-{thermal:.0f}")
print(f"quantum reduction at 1% biaxial strain: {strain_shift:.2f} uC/cm2")
print(f"projection factor for random polar grains: {texture:.2f}")
print("every check passed")
```

It prints:

```
rough cell a, b, c: 5.23, 5.01, 5.04 angstrom
rough polar O, start (x, y, z): 0.14, 0.07, 0.14
rough spacer O, start (x, y, z): 0.73, 0.46, 0.75
rough Hf, start (x, y, z): 0.97, 0.73, 0.00
d-p level spacing: 6.0 eV
pd sigma, pi hopping at 2.1 angstrom: -2.0, 0.9 eV
pp sigma, pi hopping at 2.6 angstrom: 0.5, -0.1 eV
hopping decay length, cutoff: 0.45, 4.6 angstrom
e/(ab): 61.15 uC/cm2
spin-paired quantum 2e/(ab): 122.29 uC/cm2
inside: polar O travel along z: +0.22 c = +1.109 angstrom
inside: change from formal charges: -1.7600 e c per cell
inside: change from Berry phase: -1.7590 e c per cell
inside: change from open slabs: -1.7569 e c per cell
inside: Berry phase, 48 kz points: -1.7571 e c per cell
inside: polarization change: -107.56 uC/cm2
inside: polarization of start: +53.78 uC/cm2
inside: p change at 1/4, 1/2, 3/4 of path: -0.481, -0.880, -1.278 e c
inside: smallest sampled gap: 4.83 eV
inside: change with half pd hopping: -1.7537 e c per cell
inside: first-step extrapolation: -2.0503 e c per cell
inside: field energy gained at 2 MV/cm: 0.177 eV per cell
across: polar O travel along z: -0.28 c = -1.411 angstrom
across: change from formal charges: +2.2400 e c per cell
across: change from Berry phase: +2.2410 e c per cell
across: change from open slabs: +2.2431 e c per cell
across: Berry phase, 48 kz points: +2.2429 e c per cell
across: polarization change: +137.03 uC/cm2
across: polarization of start: -68.51 uC/cm2
across: p change at 1/4, 1/2, 3/4 of path: +0.653, +1.120, +1.588 e c
across: smallest sampled gap: 5.17 eV
across: change with half pd hopping: +2.2463 e c per cell
across: first-step extrapolation: +3.1018 e c per cell
across: field energy gained at 2 MV/cm: 0.226 eV per cell
across minus inside: 4.000000 e c = 244.59 uC/cm2
across minus inside, in quanta: 2.000000
one column across, minus inside, in quanta: 1.000000
first-step extrapolation difference, in quanta: 2.5761
inside change on 4x4 lateral k mesh: -1.7576 e c per cell
oxygen carried per inside-across cycle: 7.633e+14 per cm2
rough permittivity, tunnelling mass: 25, 0.2 m_e
neglected dielectric polarization at 2 MV/cm: 4.25 uC/cm2
neglected Zener tunnelling: exponent -95
neglected thermal carriers at 300 K: factor 10^-41
quantum reduction at 1% biaxial strain: 2.41 uC/cm2
projection factor for random polar grains: 0.50
every check passed
```
